# Independence of Rotationally Summed Electron Cross Sections from the Initial State: test program

```python
"""Rotational sum rule for electron scattering by a rigid linear molecule.

Result under test: with adiabatic-nuclei amplitudes <j'm'|f(axis)|jm>, equal
weights for the initial m, and k'/k = 1 in all channels, the cross section
summed over j'm' equals the orientation average of |f|^2 for every initial j.

Symbols (atomic units inside): k wavenumber, R bond length, f fixed-nuclei
amplitude, B rotational constant, L rank of f in the axis direction.
Model f: two point s-wave scatterers, multiple scattering included.
dcs[angle, final j, initial j] is a differential cross section.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_legendre, gammaln, lpmv, spherical_jn

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
AMU = const.atomic_mass / const.m_e
AREA = BOHR**2
J_INITIAL, J_FINAL = 6, 14

# Quadrature over the direction of the molecular axis.
nodes, node_weights = np.polynomial.legendre.leggauss(20)
azimuths = 2 * np.pi * np.arange(40) / 40
cos_axis = np.repeat(nodes, 40)
phi_axis = np.tile(azimuths, 20)
sin_axis = np.sqrt(1 - cos_axis**2)
axes = np.column_stack((sin_axis * np.cos(phi_axis),
                        sin_axis * np.sin(phi_axis), cos_axis))
axis_weights = np.repeat(node_weights, 40) * 2 * np.pi / 40


def harmonic(j, m):
    a = abs(m)
    norm = np.sqrt((2 * j + 1) / (4 * np.pi)
                   * np.exp(gammaln(j - a + 1) - gammaln(j + a + 1)))
    y = norm * lpmv(a, j, cos_axis) * np.exp(1j * a * phi_axis)
    return y if m >= 0 else (-1)**a * y.conj()


rotor = np.column_stack([harmonic(j, m) for j in range(J_FINAL + 1)
                         for m in range(-j, j + 1)])
rotor_initial = rotor[:, :(J_INITIAL + 1)**2]
final_starts = np.arange(J_FINAL + 1)**2
initial_starts = np.arange(J_INITIAL + 1)**2
degeneracy = 2 * np.arange(J_INITIAL + 1) + 1

cos_out, out_weights = np.polynomial.legendre.leggauss(16)


def amplitude(k, R, phases, cos_theta):
    """Solve the two-centre multiple-scattering equations for every axis."""
    g = np.exp(1j * k * R) / R
    matrix = np.array([[k / np.tan(phases[0]) - 1j * k, -g],
                       [-g, k / np.tan(phases[1]) - 1j * k]])
    inverse = np.linalg.inv(matrix)
    direction = np.array([np.sqrt(max(0.0, 1 - cos_theta**2)), 0, cos_theta])
    s_in = k * R * axes[:, 2] / 2
    s_out = k * R * (axes @ direction) / 2
    incoming = np.array([np.exp(1j * s_in), np.exp(-1j * s_in)])
    outgoing = np.array([np.exp(-1j * s_out), np.exp(1j * s_out)])
    return np.sum(outgoing * (inverse @ incoming), axis=0)


def rotational_tables(k, R, phases):
    dcs, average, single_m = [], [], []
    for c in cos_out:
        f = amplitude(k, R, phases, c)
        elements = rotor.conj().T @ ((axis_weights * f)[:, None]
                                     * rotor_initial)
        strength = abs(elements)**2
        grouped = np.add.reduceat(strength, final_starts, axis=0)
        grouped = np.add.reduceat(grouped, initial_starts, axis=1)
        dcs.append(grouped / degeneracy)
        average.append(axis_weights @ abs(f)**2 / (4 * np.pi))
        single_m.append(strength.sum(axis=0)[1:4])
    return np.array(dcs), np.array(average), np.array(single_m)


def integrate_angles(values):
    return 2 * np.pi * np.tensordot(out_weights, values, axes=(0, 0))


def closed_cross(k, R, phase):
    """Orientation-averaged cross section for two equal scatterers."""
    S = np.sin(k * R) / (k * R)
    g = np.exp(1j * k * R) / R
    inv = k / np.tan(phase) - 1j * k
    return 4 * np.pi * ((1 + S)**2 / abs(inv - g)**2
                        + (1 - S)**2 / abs(inv + g)**2)


leg_x, leg_w = np.polynomial.legendre.leggauss(30)


def coupling(j, L, J):
    """Squared Clebsch-Gordan coefficient C(j0 L0|J0)^2."""
    product = (eval_legendre(j, leg_x) * eval_legendre(L, leg_x)
               * eval_legendre(J, leg_x))
    return (2 * J + 1) / 2 * (leg_w @ product)


# Example inputs: regime of H2 in a processing plasma.
energy_ev, bond_ang, phase = 2.0, 0.74, -1.2
atom_mass_u, vib_ev, gas_K = 1.008, 0.54, 400.0
quadrupole_eA2, polarizability_A3 = 0.13, 0.80
k = np.sqrt(2 * energy_ev / HARTREE)
R = bond_ang / BOHR
mu = atom_mass_u * AMU / 2
B_ev = HARTREE / (2 * mu * R**2)

# Main sum rule, at every angle, for equal and unequal scatterers.
for pair in ((phase, phase), (phase, -0.5)):
    table, average, _ = rotational_tables(k, R, pair)
    assert np.allclose(table.sum(axis=1), average[:, None], rtol=1e-9)
    forward = amplitude(k, R, pair, 1.0)
    optical = (axis_weights @ forward.imag) / k
    assert np.isclose(optical, integrate_angles(average), rtol=1e-9)
    odd = integrate_angles(table)[1, 0]
    if pair[0] == pair[1]:
        assert odd < 1e-12
    else:
        assert odd > 1e-4

dcs, average, single_m = rotational_tables(k, R, (phase, phase))
sigma = integrate_angles(dcs)
total = integrate_angles(average)
assert np.isclose(total, closed_cross(k, R, phase), rtol=1e-9)

# State-to-state cross sections from those out of j = 0.
C2 = np.array([[[coupling(j, L, J) for L in range(J_FINAL + 1)]
                for j in range(J_INITIAL + 1)] for J in range(J_FINAL + 1)])
predicted = np.einsum("JjL,aL->aJj", C2, dcs[:, :, 0])
assert np.allclose(dcs, predicted, rtol=1e-7, atol=1e-12)

# The average over initial m is needed.
m_cross = integrate_angles(single_m)
assert abs(m_cross[1] / m_cross[2] - 1) > 0.005
assert np.isclose(m_cross.mean(), total, rtol=1e-9)

# Energy-weighted sum is also free of the initial j.
J = np.arange(J_FINAL + 1)
j0 = np.arange(J_INITIAL + 1)
gap_in_B = (J * (J + 1))[:, None] - (j0 * (j0 + 1))[None, :]
energy_sum = B_ev * np.sum(gap_in_B * sigma, axis=0)
energy_rule = B_ev * np.sum(J * (J + 1) * sigma[:, 0])
assert np.allclose(energy_sum, energy_rule, rtol=1e-6)


def flux_factor(gap_ev, impact_ev):
    return np.sqrt(np.maximum(0.0, 1 - gap_ev / impact_ev))


# First-order flux correction, tested with a rotor 100 times heavier.
slow_shift = np.sum((flux_factor(gap_in_B * B_ev / 100, energy_ev) - 1)
                    * sigma, axis=0)
assert np.allclose(slow_shift, -energy_rule / 100 / (2 * energy_ev),
                   rtol=3e-3)
flux_shift = np.sum((flux_factor(gap_in_B * B_ev, energy_ev) - 1)
                    * sigma, axis=0) / total

# Born quadrupole cross section: potential -Q P2/r^3.
Q = quadrupole_eA2 / AREA
radial = quad(lambda x: spherical_jn(2, x) / x, 0, 200, limit=500)[0]
mean_P2_sq = axis_weights @ eval_legendre(2, cos_axis)**2 / (4 * np.pi)
quad_direct = 4 * np.pi * (2 * Q * radial)**2 * mean_P2_sq
quad_cross = 16 * np.pi * Q**2 / 45
assert np.isclose(quad_direct, quad_cross, rtol=1e-3)

# Near threshold the rule fails for the Born quadrupole part once the true
# flux factor is used.
low_ev = 0.1
low_ratio = [sum(coupling(j, 2, n)
                 * flux_factor(B_ev * (n * (n + 1) - j * (j + 1)), low_ev)
                 for n in range(j + 3)) for j in range(3)]
assert max(low_ratio) - min(low_ratio) > 0.1
assert 14 * B_ev > low_ev

# Born p-wave phase shift from the potential -alpha/(2 r^4).
alpha = polarizability_A3 / BOHR**3
p_phase = np.pi * alpha * k**2 / 15
p_integral = quad(lambda x: (spherical_jn(1, x) / x)**2, 0, 200,
                  limit=500)[0]
assert np.isclose(p_phase, alpha * k**2 * p_integral, rtol=1e-5)
p_cross = 12 * np.pi * np.sin(p_phase)**2 / k**2

# Polar case: forward logarithmic divergence for a unit dipole.
mean_cos_sq = axis_weights @ cos_axis**2 / (4 * np.pi)
decade = quad(lambda t: 2 * np.pi * np.sin(t) * 4 * mean_cos_sq
              / (2 * k * np.sin(t / 2))**2, 1e-3, 1e-2)[0]
assert np.isclose(decade, 8 * np.pi * np.log(10) / (3 * k**2), rtol=1e-4)

# Nuclear motion left out of the rigid-rotor model.
omega = vib_ev / HARTREE


def stretched_bond(j):
    return brentq(lambda r: mu * omega**2 * (r - R)
                  - j * (j + 1) / (mu * r**3), R * 0.9, R * 1.5)


stretch_formula = 4 * (B_ev / vib_ev)**2 * 2
assert np.isclose(stretched_bond(1) / R - 1, stretch_formula, rtol=0.01)
stretch_4 = stretched_bond(4)
stretch_change = closed_cross(k, stretch_4, phase) / total - 1
rms = np.sqrt(1 / (2 * mu * omega))
h_x, h_w = np.polynomial.hermite.hermgauss(7)
vib_average = h_w @ closed_cross(k, R + np.sqrt(2) * rms * h_x,
                                 phase) / np.sqrt(np.pi)
turn = 2 * B_ev / HARTREE * np.sqrt(20) * R / k

# Thermal populations of H2 with nuclear-spin weights 1 and 3.
levels = np.arange(31)
kT_ev = const.k * gas_K / const.e
population = (np.where(levels % 2, 3, 1) * (2 * levels + 1)
              * np.exp(-B_ev * levels * (levels + 1) / kT_ev))
population /= population.sum()

print(f"electron energy: {energy_ev:.2f} eV")
print(f"bond length: {bond_ang:.2f} angstrom")
print(f"phase shift per centre: {phase:.2f} rad")
print(f"atom mass: {atom_mass_u:.3f} u")
print(f"wavenumber k: {k / BOHR:.4f} 1/angstrom")
print(f"k times bond length: {k * R:.4f} (no unit)")
print(f"rotational constant B: {B_ev:.5f} eV")
print(f"orientation-averaged cross section: {total * AREA:.5f} angstrom^2")
print(f"same cross section: {total * AREA * 1e-16:.4e} cm^2")
momentum = integrate_angles((1 - cos_out) * average)
print(f"momentum-transfer cross section: {momentum * AREA:.5f} angstrom^2")
print("state-to-state cross sections, angstrom^2:")
for j in range(5):
    down = sigma[j - 2, j] * AREA if j >= 2 else 0.0
    print(f" j={j}: to j-2 {down:.5f}, to j {sigma[j, j] * AREA:.5f}, "
          f"to j+2 {sigma[j + 2, j] * AREA:.5f}, "
          f"all {sigma[:, j].sum() * AREA:.5f}")
print(f"cross section 0 to 4: {sigma[4, 0] * AREA:.2e} angstrom^2")
for n in (0, 2, 4):
    print(f"C(20 20|{n}0)^2: {coupling(2, 2, n):.5f} (no unit)")
spread = np.ptp(sigma.sum(axis=0)) / total
print(f"relative spread of sums, j=0 to 6: {spread:.1e} (no unit)")
print(f"j=1, m=0 only, summed: {m_cross[1] * AREA:.5f} angstrom^2")
print(f"j=1, m=1 only, summed: {m_cross[2] * AREA:.5f} angstrom^2")
for j in (0, 4):
    print(f"energy-weighted sum, j={j}: "
          f"{energy_sum[j] * AREA:.4e} eV angstrom^2")
print(f"mean rotational energy loss: {energy_rule / total:.3e} eV")
print(f"gas temperature (rough): {gas_K:.0f} K")
for j in range(5):
    print(f"population of j={j}: {100 * population[j]:.2f} %")
print(f"population above j=6: {100 * population[7:].sum():.4f} %")
for j in (0, 4):
    print(f"change from k'/k, j={j}: {100 * flux_shift[j]:.5f} %")
print(f"axis turn during transit, j=4: {turn:.4f} rad")
print(f"vibrational quantum (rough): {vib_ev:.2f} eV")
print(f"zero-point rms bond change: {rms * BOHR:.4f} angstrom")
print(f"zero-point change of sum, harmonic well centred at bond length: {100 * (vib_average / total - 1):.3f} %")
print(f"centrifugal stretch, j=4: {(stretch_4 - R) * BOHR:.4f} angstrom")
print(f"stretch change of sum, j=4: {100 * stretch_change:.3f} %")
print(f"quadrupole (rough): {quadrupole_eA2:.2f} e angstrom^2")
print(f"Born quadrupole cross section: {quad_cross * AREA:.4f} angstrom^2")
print(f"polarizability (rough): {polarizability_A3:.2f} angstrom^3")
print(f"Born polarization p-wave phase: {p_phase:.3f} rad")
print(f"its p-wave cross section: {p_cross * AREA:.3f} angstrom^2")
print(f"low-energy quadrupole case: {low_ev:.2f} eV")
print(f"threshold for 2 to 4: {14 * B_ev:.4f} eV")
for j in range(3):
    print(f"quadrupole sum / rule, j={j}: {low_ratio[j]:.4f} (no unit)")
print("all tests passed")
```

Output:

```
electron energy: 2.00 eV
bond length: 0.74 angstrom
phase shift per centre: -1.20 rad
atom mass: 1.008 u
wavenumber k: 0.7245 1/angstrom
k times bond length: 0.5361 (no unit)
rotational constant B: 0.00757 eV
orientation-averaged cross section: 11.76621 angstrom^2
same cross section: 1.1766e-15 cm^2
momentum-transfer cross section: 12.05838 angstrom^2
state-to-state cross sections, angstrom^2:
 j=0: to j-2 0.00000, to j 11.73939, to j+2 0.02682, all 11.76621
 j=1: to j-2 0.00000, to j 11.75012, to j+2 0.01609, all 11.76621
 j=2: to j-2 0.00536, to j 11.74705, to j+2 0.01379, all 11.76621
 j=3: to j-2 0.00690, to j 11.74654, to j+2 0.01277, all 11.76621
 j=4: to j-2 0.00766, to j 11.74636, to j+2 0.01219, all 11.76621
cross section 0 to 4: 4.97e-07 angstrom^2
C(20 20|00)^2: 0.20000 (no unit)
C(20 20|20)^2: 0.28571 (no unit)
C(20 20|40)^2: 0.51429 (no unit)
relative spread of sums, j=0 to 6: 1.2e-15 (no unit)
j=1, m=0 only, summed: 11.56940 angstrom^2
j=1, m=1 only, summed: 11.86461 angstrom^2
energy-weighted sum, j=0: 1.2186e-03 eV angstrom^2
energy-weighted sum, j=4: 1.2186e-03 eV angstrom^2
mean rotational energy loss: 1.036e-04 eV
gas temperature (rough): 400 K
population of j=0: 10.20 %
population of j=1: 59.18 %
population of j=2: 13.65 %
population of j=3: 15.35 %
population of j=4: 1.13 %
population above j=6: 0.0021 %
change from k'/k, j=0: -0.00260 %
change from k'/k, j=4: -0.00271 %
axis turn during transit, j=4: 0.0091 rad
vibrational quantum (rough): 0.54 eV
zero-point rms bond change: 0.0876 angstrom
zero-point change of sum, harmonic well centred at bond length: -0.413 %
centrifugal stretch, j=4: 0.0111 angstrom
stretch change of sum, j=4: 1.578 %
quadrupole (rough): 0.13 e angstrom^2
Born quadrupole cross section: 0.0674 angstrom^2
polarizability (rough): 0.80 angstrom^3
Born polarization p-wave phase: 0.166 rad
its p-wave cross section: 1.966 angstrom^2
low-energy quadrupole case: 0.10 eV
threshold for 2 to 4: 0.1060 eV
quadrupole sum / rule, j=0: 0.7387 (no unit)
quadrupole sum / rule, j=1: 0.6956 (no unit)
quadrupole sum / rule, j=2: 0.5269 (no unit)
all tests passed
```
